# Charge-pumping current from interface traps in a plasma-damaged transistor

**Question**

I am stuck on an exercise about plasma damage. A transistor with a gate area of 10 µm² has been exposed to a processing plasma. It now has \(10^{11}\) recombining interface traps per cm². The gate is pulsed between accumulation and inversion at 1 MHz, with source, drain and body held at the same potential. What is the charge-pumping current?

I have three difficulties. Each trap takes an electron and then a hole, so I can't decide whether the charge per cycle is zero, \(q\) or \(2q\). I don't see how a DC current can flow when the gate is insulated and no terminal has a DC bias relative to the others except the gate. And I don't know whether "recombining traps per cm²" is the same thing as the interface-state density \(D_{it}\), which is given per cm² and per eV.

**Answer**

The charge per cycle is \(q\) per trap. To see this, follow the current in one terminal and count the carriers that pass through it.

**Charge per cycle**

Take an n-channel device with a p-type body. In inversion the surface is full of electrons supplied by source and drain, and in accumulation it is full of holes supplied by the body. Let \(f_t\) be the probability that a trap holds an electron, \(n\) and \(p\) the surface densities of electrons and holes, and \(c=\sigma v\) the capture coefficient (cross section times thermal speed), taken equal for both carriers. The net capture rates per trap are

\[
U_n=c\,[\,n(1-f_t)-n_1f_t\,],\qquad U_p=c\,[\,p f_t-p_1(1-f_t)\,].
\]

The terms with \(n_1\) and \(p_1\) describe thermal emission back to the bands. Capturing an electron fills the trap and capturing a hole empties it, so

\[
\frac{df_t}{dt}=U_n-U_p .
\]

In the periodic state \(f_t\) returns to its starting value after one period. Integrating over the period therefore gives

\[
\oint U_n\,dt=\oint U_p\,dt\equiv r .
\]

Each trap thus removes \(r\) electrons and \(r\) holes per cycle.

Now let \(P\) be the number of holes in the semiconductor and \(I_B\) the current into the body terminal. Holes enter there and disappear into the traps:

\[
\frac{dP}{dt}=\frac{I_B}{q}-\sum_{\text{traps}}U_p .
\]

\(P\) is also periodic, so the left side averages to zero. The large currents that charge and discharge the gate capacitance drop out for this reason. With gate frequency \(f\), area \(A\) and \(N\) traps per unit area, what remains is

\[
\langle I_B\rangle=q f A N r .
\]

The electrons enter through source and drain. Since they are negative, the conventional current there flows out of the device. The hole and the electron belong to the same current loop, seen at two different terminals: adding them would count the loop twice, and cancelling them would ignore that they arrive by different contacts. The pulse generator supplies the energy, so no DC bias between body and source is needed.

**Why \(r=1\) for a deep trap**

For a level far from both bands, emission can be neglected. Suppose the surface has electron density \(n\) for a time \(t_n\), then hole density \(p\) for a time \(t_p\), and define \(a_n=cnt_n\), \(a_p=cpt_p\). Let \(f_+\) be the occupancy after the electron phase and \(f_-\) that after the hole phase. The empty fraction decays in the first phase and the filled fraction in the second:

\[
1-f_+=(1-f_-)e^{-a_n},\qquad f_-=f_+e^{-a_p}.
\]

Inserting the second equation into the first gives \(f_+(1-e^{-a_n-a_p})=1-e^{-a_n}\). The number of holes captured per cycle is \(f_+-f_-=f_+(1-e^{-a_p})\), hence

\[
r=\frac{(1-e^{-a_n})(1-e^{-a_p})}{1-e^{-a_n-a_p}} .
\]

If both exponents are large, \(r\to1\). If either one goes to zero, so does \(r\), because a trap that meets one kind of carrier cannot recombine anything. If both are small, \(r\approx a_na_p/(a_n+a_p)\). This is proportional to the hold time, hence to \(1/f\) when the edges are short, and the current then stops rising with frequency.

"Recombining traps" in your exercise means traps with \(r=1\), so

\[
\boxed{I_{cp}=q f A N}
\]

**The number**

The area is \(A=10\times(10^{-4}\ \text{cm})^2=10^{-7}\ \text{cm}^2\), which contains

\[
AN=10^{-7}\times10^{11}=10^4\ \text{traps}.
\]

The charge per cycle is \(10^4\times1.602\times10^{-19}\ \text{C}=1.602\ \text{fC}\), and with \(10^6\) cycles per second

\[
I_{cp}=1.602\times10^{-15}\ \text{C}\times10^{6}\ \text{s}^{-1}\approx1.6\ \text{nA}.
\]

If the traps are scattered at random, their number varies between identical devices by \(1/\sqrt{10^4}=1\,\%\).

**How \(N\) is related to \(D_{it}\)**

Traps close to a band edge return their carrier to the band it came from before the other kind arrives. They do not count in \(N\), and how many are lost depends on the gate edges. As an example I take a 4H-SiC transistor at 300 K with these rough typical parameters:

- gap \(E_g=3.26\) eV, \(N_c=1.7\times10^{19}\) and \(N_v=2.5\times10^{19}\ \text{cm}^{-3}\);
- \(\sigma=10^{-15}\ \text{cm}^2\) and \(v=10^7\) cm/s, so \(c=10^{-8}\ \text{cm}^3/\text{s}\);
- acceptor density \(N_A=10^{17}\ \text{cm}^{-3}\), 50 nm of oxide, channel length 1 µm;
- gate levels −10 V and +12 V, linear edges of 100 ns, flat band at −3 V.

*Idle time.* Define threshold as the point where the surface electron density equals \(N_A\). With body electron density \(N_cN_ve^{-E_g/kT}/N_A\), the required band bending is

\[
\psi_T=\frac{1}{q}\left[E_g-kT\ln\frac{N_cN_v}{N_A^2}\right]=2.98\ \text{V}.
\]

The depletion charge per area is \(\sqrt{2\epsilon_s qN_A\psi_T}\). Divided by the oxide capacitance of 69.06 nF/cm², it adds 4.15 V across the oxide. Threshold is therefore 7.13 V above flat band, at 4.13 V. Between these two voltages neither carrier is plentiful. The gate crosses this range in

\[
t=100\ \text{ns}\times\frac{7.13}{22}=32.4\ \text{ns}.
\]

*Emission.* In equilibrium \(U_n=0\), so \(n_1=n(1-f_t)/f_t\). Boltzmann statistics for \(n\) and a Fermi function with unit degeneracy for \(f_t\) give \(n_1=N_ce^{-x}\), with \(x=(E_c-E)/kT\). On the falling edge a filled trap in the upper half of the gap obeys \(df_t/dt=-cn_1f_t\). Its electron survives the idle time with probability

\[
S_e=\exp(-a\,e^{-x}),\qquad a=cN_ct .
\]

On the rising edge a trapped hole survives with a probability \(S_h\) of the same form, with \(N_v\) and the distance from the valence edge. Per cycle the trap captures \(S_e\) holes and emits \(1-S_h\) of them again, so

\[
r=S_e+S_h-1,\qquad 1-r=(1-S_e)+(1-S_h).
\]

The losses at the two band edges simply add.

*Width lost.* Substitute \(y=ae^{-x}\), so that \(dx=-dy/y\). The lower limit in \(y\) may be set to zero, because the far side of the gap is many \(kT\) away. The loss at the conduction edge, in units of \(kT\), is

\[
\int(1-S_e)\,dx=\int_0^a\frac{1-e^{-y}}{y}\,dy
=\ln a+\int_0^1\frac{1-e^{-y}}{y}\,dy-\int_1^a\frac{e^{-y}}{y}\,dy .
\]

For large \(a\) the last integral may be extended to infinity, with an error below \(e^{-a}/a\). The two integrals then combine to Euler's constant \(\gamma=0.577\), and the loss is \(\ln a+\gamma\).

Here \(a=10^{-8}\times1.7\times10^{19}\times32.4\times10^{-9}\approx5.5\times10^3\), so the lost width is \(0.02585\ \text{eV}\times(8.61+0.58)=0.238\) eV. The valence edge loses 0.248 eV. The window of recombining levels is

\[
\Delta E=E_g-kT\left[\ln(cN_ct)+\ln(cN_vt)+2\gamma\right]=3.26-0.238-0.248\approx2.77\ \text{eV}.
\]

For a uniform density, \(N=D_{it}\,\Delta E\), so your \(10^{11}\ \text{cm}^{-2}\) corresponds to \(D_{it}=3.6\times10^{10}\ \text{cm}^{-2}\,\text{eV}^{-1}\).

**Check by following whole cycles**

The idle time was given sharp ends, although carrier densities change smoothly. I therefore integrated the rate equation numerically through complete gate cycles for levels across the whole gap, with \(n\) and \(p\) from the Poisson equation at each gate voltage. A mid-gap trap captured 1.000000 electrons and as many holes per cycle. The window came out as 2.775 eV, in agreement with the formula.

Three variations test the reasoning:

- With the upper gate level lowered to 0 V there is no inversion. With the lower level raised to 0 V there is no accumulation. In both cases the window falls below \(10^{-11}\) eV.
- At 0.1 MHz with the same edges, the window, and so the charge per cycle, is unchanged. The current is then proportional to \(f\).
- At 0.1 MHz with edges ten times slower, the formula predicts a narrowing of \(2kT\ln10=0.119\) eV. The integration gives 0.115 eV. The difference is about a sixth of \(kT\), so the closer agreement at 100 ns should not be read as the general accuracy of the formula.

**Comparison with a real device**

A mean of \(3.6\times10^{10}\ \text{cm}^{-2}\,\text{eV}^{-1}\) is low for 4H-SiC. Densities of order \(10^{11}\) are typical, as a rough figure, and they rise towards the conduction band, so the assumption of a uniform \(D_{it}\) fails there. This changes the conversion between \(N\) and \(D_{it}\), but not the current for a given \(N\). A mean of \(10^{11}\ \text{cm}^{-2}\,\text{eV}^{-1}\) over the same window would give \(2.77\times10^{11}\) traps per cm² and about 4.4 nA. Traps that were there before the plasma step also contribute, so the damage is the increase over an unexposed device measured with the same pulse.

The other neglected effects have these sizes here:

- **Temperature.** At 448 K, with the same \(D_{it}\), gate levels and edges, the window shrinks to 2.44 eV and the current to 1.41 nA, 12 % below the 300 K value. The gap itself accounts for only 0.04 eV of the shrinkage; the rest is faster emission.
- **Electrons left in the channel.** At the upper gate level the channel holds roughly \(3\times10^{12}\) electrons per cm², some thirty times the trap density. Those that fail to leave through source or drain before holes arrive are pushed into the body, where some of them can recombine and add to the current. The slowest diffusion mode between the two contacts decays in \(\tau=L^2/(\pi^2D)\), which is 2.0 ns for a rough mobility of 20 cm²/Vs. Even if the full channel charge were still present at threshold, about \(2\times10^5\ \text{cm}^{-2}\) would remain after the idle time, which is negligible. A channel ten times longer has \(\tau\approx200\) ns, longer than the idle time, and this protection is lost.
- **Capture and degeneracy.** Boltzmann statistics put the surface densities above \(N_c\) and \(N_v\), so the carriers are degenerate. Capping the densities at those values in the capture rates leaves \(a_n\) and \(a_p\) near \(10^5\), and the current does not change in the printed digits.
- **Trap charge.** If all \(10^{11}\) traps were charged, threshold would move by 0.23 V. The pulse passes threshold and flat band by at least 7 V, so it still reaches both regimes. This counts only the traps in \(N\). Traps near the conduction edge do not recombine but still hold charge in inversion, and every \(10^{12}\ \text{cm}^{-2}\) of them moves threshold by a further 2.3 V, so on a real device the margin has to be checked.
- **Acceptor ionization.** With a level at 0.2 eV, about 15 % of the acceptors in the neutral body are ionized, which shifts the Fermi level by 0.05 eV. That is small beside the band bending of 2.98 eV; with the acceptors in equilibrium it narrows the window by about 0.002 eV. The time the acceptors need to ionize is not modelled.
- **Oxide current.** The peak oxide field is 2.4 MV/cm, against a breakdown field of roughly 10 MV/cm. Fowler–Nordheim tunnelling through an intact oxide is negligible at that field. Leakage through defects that the plasma made in the oxide is not covered by this estimate, and it has to be measured separately with a constant gate voltage.
- **Traps inside the oxide.** During the hold time of 400 ns, electrons can tunnel to traps about 1 nm deep. A measured \(N\) may include these. Longer hold times reach deeper, so the charge per cycle can then depend on frequency, unlike in the model.

The remaining values are in the numerical output below.

## Calculated quantities

```
recombining traps N = 1.0e+11 cm^-2
gate area = 10 um^2 = 1.0e-07 cm^2
frequency = 1.0 MHz
traps under the gate = 10000
charge per cycle = 1.6022 fC
charge-pumping current = 1.6022 nA
current per area = 16.02 mA/cm^2
holes per cycle, mid-gap trap, simulated = 1.000000
electrons per cycle, same trap = 1.000000
temperature = 300 K, kT = 0.02585 eV
gap = 3.26 eV
Nc = 1.70e+19, Nv = 2.50e+19 cm^-3
cross section = 1e-15 cm^2, speed = 1e+07 cm/s
acceptors = 1e+17 cm^-3, oxide = 50 nm
channel length = 1.0 um
relative permittivity: SiC 9.7, oxide 3.9
oxide capacitance = 69.06 nF/cm^2
gate low, high = -10.0, 12.0 V
flat band, threshold = -3.00, 4.13 V
edge time = 100 ns, hold time = 400 ns
idle time on an edge = 32.43 ns
energy lost at conduction edge = 0.2376 eV
energy lost at valence edge = 0.2476 eV
window, formula = 2.7748 eV
window, simulated = 2.7752 eV
implied mean D_it = 3.604e+10 cm^-2 eV^-1
current, simulated uniform D_it = 1.6024 nA
window at 0.1 MHz, same edges = 2.7752 eV
narrowing, 10x slower edges, simulated = 0.1149 eV
narrowing, 10x slower edges, formula = 0.1191 eV
window without inversion = 5.5e-14 eV
window without accumulation = 9.4e-12 eV
hot case: T = 448 K, gap = 3.216 eV
hot window: formula 2.4334, simulated 2.4362 eV
hot current, same D_it = 1.4067 nA
oxide field, accumulation = 1.37 MV/cm
oxide field, inversion = 2.37 MV/cm
tunnel barrier = 2.7 eV, mass = 0.42 m_e
Fowler-Nordheim current = 7.4e-37 A
surface electrons, inversion = 8.19e+19 cm^-3
surface holes, accumulation = 3.21e+19 cm^-3
capture exponents, capped: e 6.8e+04, h 1.0e+05
current change from capping = -0.0000 %
channel mobility = 20 cm^2/Vs
channel electrons at gate high = 3.39e+12 cm^-2
channel diffusion time = 1.96 ns
electrons left behind = 2.2e+05 cm^-2
acceptor level = 0.20 eV
ionized fraction in neutral body = 0.152
Fermi-level shift from this = 0.049 eV
threshold shift if all traps charged = 0.232 V
oxide-trap tunnelling depth = 1.02 nm
Poisson scatter of trap number = 1.0 %
```
